# Langreth Rules with Mixed Components and the Component Dyson Equations

A lattice or impurity in equilibrium at inverse temperature $\beta$ is driven from time $0$ on. Its Green function lives on the contour $C$ that runs along the real axis from $0$ to $T$, back from $T$ to $0$, and then down to $-i\beta$. This problem turns contour equations into equations for functions of ordinary times.

**Conventions.** Set $\hbar=k_B=1$ and measure energies from the chemical potential. The particles are fermions, and $G(z,z')=-i\langle T_C\,c(z)c^\dagger(z')\rangle$, where $T_C$ puts the operator later on $C$ to the left, with a minus sign for an exchange. For any contour function $A$ and real times $t,t'$ in $[0,T]$:

- $A^>(t,t')$ is $A$ with its first argument later on $C$; $A^<(t,t')$ is $A$ with its first argument earlier.
- $A^R(t,t')=\theta(t-t')\,[A^>-A^<]$ and $A^A(t,t')=-\theta(t'-t)\,[A^>-A^<]$.
- $A^{\rceil}(t,\tau)=A(t,-i\tau)$ and $A^{\lceil}(\tau,t)=A(-i\tau,t)$, with $0<\tau<\beta$.
- $A(-i\tau,-i\tau')=iA^M(\tau-\tau')$.

The vertical branch is later than both real branches, so a mixed function has a single ordering. The Hamiltonian is the same on the two real branches. Hence a function does not depend on which of them carries a time, as long as the contour order is unchanged. A field that differs between the branches would invalidate what follows.

## (a) Real-time components of a convolution

*Find $C^<$ and $C^R$ for $C(z,z')=\int_C d\bar z\,A(z,\bar z)B(\bar z,z')$, where $A$ and $B$ contain no delta functions.*

**Solution.** For $C^<$ put $t$ on the forward branch and $t'$ on the backward branch. Follow $\bar z$ along the contour:

- forward, $0\to t$: $\bar z$ precedes both points, giving $A^>B^<$;
- forward, $t\to T$, and backward, $T\to t'$: $\bar z$ lies between them, giving $A^<B^<$;
- backward, $t'\to0$: $\bar z$ follows both, giving $A^<B^>$;
- vertical: $\bar z=-i\bar\tau$ and $d\bar z=-i\,d\bar\tau$, giving $-iA^{\rceil}B^{\lceil}$.

The two middle pieces join into $\int_t^{t'}=\int_0^{t'}-\int_0^t$, so all times beyond the later of $t,t'$ drop out. Collecting terms,

$$C^<=\int_0^t\!d\bar t\,(A^>-A^<)B^<+\int_0^{t'}\!d\bar t\,A^<(B^<-B^>)-i\int_0^\beta\!d\bar\tau\,A^{\rceil}B^{\lceil}.$$

In the first integral $\bar t<t$, so the bracket is $A^R$. In the second $\bar t<t'$, so the bracket is $B^A$:

$$C^<(t,t')=\int_0^t\!A^RB^<+\int_0^{t'}\!A^<B^A-i\int_0^\beta\!A^{\rceil}B^{\lceil}.$$

For $C^>$ put $t$ on the backward and $t'$ on the forward branch. The same walk gives $A^>B^<$ on $0\to t'$, $A^>B^>$ on $t'\to T\to t$, and $A^<B^>$ on $t\to0$. Therefore

$$C^>=\int_0^t\!A^RB^>+\int_0^{t'}\!A^>B^A-i\int_0^\beta\!A^{\rceil}B^{\lceil}.$$

Now subtract, taking $t>t'$. The vertical terms are identical and cancel:

$$C^>-C^<=\int_0^t\!A^R(B^>-B^<)+\int_0^{t'}\!(A^>-A^<)B^A.$$

For $\bar t<t'$ we have $B^>-B^<=-B^A$ and $A^>-A^<=A^R$, so the two integrands cancel there. For $\bar t>t'$, $B^>-B^<=B^R$. What remains is

$$C^R(t,t')=\int_{t'}^{t}\!d\bar t\,A^R(t,\bar t)B^R(\bar t,t').$$

The retarded rule involves neither the initial state explicitly nor times outside $[t',t]$. The lesser rule reaches back to time $0$ and, through its last term, into the initial correlations.

## (b) Mixed and Matsubara components

*Find $C^{\rceil}$, $C^{\lceil}$ and $C^M$.*

**Solution.** For $C^{\rceil}(t,\tau)$ put $t$ on the forward branch. Every real $\bar z$ precedes $-i\tau$, so $B=B^{\rceil}$ there, while $A=A^>$ on $0\to t$ and $A=A^<$ on $t\to T\to0$. The latter path equals $-\int_0^t$ after cancellation. On the vertical branch the factor is $(-i)(i)=1$. Thus

$$C^{\rceil}(t,\tau)=\int_0^t\!d\bar t\,A^R(t,\bar t)B^{\rceil}(\bar t,\tau)+\int_0^\beta\!d\bar\tau\,A^{\rceil}(t,\bar\tau)B^M(\bar\tau-\tau).$$

For $C^{\lceil}(\tau,t)$, $A=A^{\lceil}$ on the real branches, while $B=B^<$ on $0\to t$ and $B=B^>$ on $t\to T\to0$. The real part is $\int_0^tA^{\lceil}(B^<-B^>)$, so

$$C^{\lceil}(\tau,t)=\int_0^t\!d\bar t\,A^{\lceil}(\tau,\bar t)B^A(\bar t,t)+\int_0^\beta\!d\bar\tau\,A^M(\tau-\bar\tau)B^{\lceil}(\bar\tau,t).$$

With both arguments vertical, the forward and backward integrands are equal and cancel. The rest reads $iC^M=-i\int(iA^M)(iB^M)=i\int A^MB^M$, or

$$C^M(\tau-\tau')=\int_0^\beta\!d\bar\tau\,A^M(\tau-\bar\tau)B^M(\bar\tau-\tau').$$

The equilibrium problem is therefore unaffected by anything done later in real time.

## (c) Products at the same pair of points

*Find the components of $P(z,z')=A(z,z')B(z,z')$ and $D(z,z')=A(z,z')B(z',z)$.*

**Solution.** No integral is involved, so fixing the order fixes each factor. For $P$, $P^\gtrless=A^\gtrless B^\gtrless$. Adding and subtracting $A^<B^>$,

$$A^>B^>-A^<B^<=(A^>-A^<)B^>+A^<(B^>-B^<),$$

and multiplication by $\theta(t-t')$ gives $P^R=A^RB^>+A^<B^R$. Also $P^{\rceil}=A^{\rceil}B^{\rceil}$ and $P^{\lceil}=A^{\lceil}B^{\lceil}$. From $iP^M=(iA^M)(iB^M)$ follows $P^M=iA^MB^M$.

In $D$ the arguments of $B$ are exchanged, and so is its order:

$$D^<(t,t')=A^<(t,t')B^>(t',t),\qquad D^>(t,t')=A^>(t,t')B^<(t',t).$$

Adding and subtracting $A^<(t,t')B^<(t',t)$ in $D^>-D^<$, and using $B^A(t',t)=\theta(t-t')[B^<(t',t)-B^>(t',t)]$,

$$D^R(t,t')=A^R(t,t')B^<(t',t)+A^<(t,t')B^A(t',t).$$

The remaining parts are $D^{\rceil}(t,\tau)=A^{\rceil}(t,\tau)B^{\lceil}(\tau,t)$, $D^{\lceil}(\tau,t)=A^{\lceil}(\tau,t)B^{\rceil}(t,\tau)$ and $D^M(\tau)=iA^M(\tau)B^M(-\tau)$.

A retarded product contains lesser or greater functions. If a self-energy is built from products of $G$, its retarded part thus depends on occupations, although the retarded convolution rule does not.

## (d) The Dyson equation in components

*Project $[i\partial_z-\varepsilon(z)]G(z,z')-\int_C d\bar z\,\Sigma(z,\bar z)G(\bar z,z')=\delta_C(z,z')$, and state the boundary data.*

**Solution.** An instantaneous self-energy $\Sigma^\delta(z)\delta_C(z,\bar z)$ contributes $\Sigma^\delta(z)G(z,z')$ and is included in $\varepsilon(z)$. The rules then apply to the remaining $\Sigma$.

On the vertical branch $z=-i\tau$ gives $i\partial_z=-\partial_\tau$. Since $\int d\bar z\,\delta_C=1$ with $d\bar z=-i\,d\bar\tau$, the delta function is $i\delta(\tau-\tau')$. Dividing by $i$,

$$(-\partial_\tau-\varepsilon)G^M(\tau)-\int_0^\beta\!d\bar\tau\,\Sigma^M(\tau-\bar\tau)G^M(\bar\tau)=\delta(\tau).$$

For $G^R$, differentiating the step function adds $i\delta(t-t')[G^>-G^<]=i(-i)\langle\{c,c^\dagger\}\rangle\delta(t-t')=\delta(t-t')$, so

$$(i\partial_t-\varepsilon)G^R(t,t')-\int_{t'}^t\!\Sigma^RG^R=\delta(t-t').$$

In the other components the two arguments lie on different branches and the delta function vanishes:

$$(i\partial_t-\varepsilon)G^{\rceil}(t,\tau)=\int_0^t\!\Sigma^RG^{\rceil}+\int_0^\beta\!\Sigma^{\rceil}G^M,$$

$$(i\partial_t-\varepsilon)G^<(t,t')=\int_0^t\!\Sigma^RG^<+\int_0^{t'}\!\Sigma^<G^A-i\int_0^\beta\!\Sigma^{\rceil}G^{\lceil}.$$

The boundary data are as follows.

- $G^M(\tau+\beta)=-G^M(\tau)$ for $-\beta<\tau<0$, from the cyclic trace.
- $G^R=-i$ just after $t=t'$, and $G^A(t,t')=[G^R(t',t)]^*$.
- $G^{\rceil}(0,\tau)=iG^M(-\tau)$, because the real and vertical branches meet at $0$.
- $G^<(0,t')=-[G^<(t',0)]^*=-[G^{\rceil}(t',0^+)]^*$.

The function $G^{\lceil}$ needs no separate solution. With $H_i$ the initial Hamiltonian (chemical potential included), $Z$ its partition function and $c(\tau)=e^{\tau H_i}ce^{-\tau H_i}$,

$$[G^{\rceil}(t,\beta-\tau)]^*=-\frac iZ\,\mathrm{Tr}\big[e^{-\beta H_i}c^\dagger(t)\,e^{-\beta H_i}c(\tau)e^{\beta H_i}\big].$$

Moving $e^{\beta H_i}$ cyclically to the front cancels the first exponential and leaves $-i\langle c(\tau)c^\dagger(t)\rangle=G^{\lceil}(\tau,t)$.

For a given $\Sigma$ the equations can be solved in the order Matsubara, retarded, mixed, lesser. If $\Sigma$ depends on $G$, the Matsubara part still comes first, but the real-time parts must advance together. For several orbitals $\varepsilon$, $\Sigma$ and $G$ are matrices in the order written, and complex conjugation becomes Hermitian conjugation.

## (e) A quenched site on a chain

*Spinless fermions occupy an open chain of 10 sites with hopping $J=1$ and $\beta=4/J$; sites 1 to 9 have on-site energy zero, at the chemical potential. At $t=0$ the level of end site 0 jumps from $-1$ to $0.5\,J$ and the hopping $v$ on its bond to site 1 from $1$ to $0.6\,J$. Find the self-energy of site 0 and the meaning of the terms in its lesser equation.*

**Solution.** Let $h_b$ be the Hamiltonian matrix of the other nine sites (the bath) and $g$ their Green function when detached. The equations of motion are

$$(i\partial_z-\varepsilon)G_{00}+vG_{10}=\delta_C,\qquad (i\partial_z-h_b)G_{b0}=-v\,e_1G_{00},$$

where $e_1$ selects site 1. Inverting the second with the thermal boundary condition gives $G_{10}=-\int_Cg_{11}vG_{00}$. The first is then a Dyson equation with

$$\Sigma(z,z')=v(z)\,g_{11}(z,z')\,v(z').$$

Let $I=[\Sigma*G]^<(t,t)$, which equals $-vG^<_{10}(t,t)=-iv\langle c_0^\dagger c_1\rangle$. With $n=-iG^<(t,t)$ and $x=\partial_tG^<(t,t')|_{t'=t}=\varepsilon n-iI$, the symmetry $G^<(t,t')=-[G^<(t',t)]^*$ makes the $t'$ derivative $-x^*$. Hence

$$\frac{dn}{dt}=-i(x-x^*)=2\,\mathrm{Im}\,x=-2\,\mathrm{Re}\,I,$$

$$E_{\rm bond}=-2v\,\mathrm{Re}\langle c_0^\dagger c_1\rangle=2\,\mathrm{Im}\,I.$$

At $t=0^+$ both real-time integrals in $I$ have zero length. The whole bond energy, $-0.372\,J$ with the new hopping $0.6\,J$ (it was $-0.619\,J$ just before the jump), must come from the mixed term. At $t=1/J$ the terms, in the order of the lesser rule, give

$$\frac{dn}{dt}=(-0.41391+0.24416-0.07474)\,J=-0.24449\,J.$$

The bond energy is $(0.054-0.171-0.191)\,J=-0.308\,J$. At $t=4/J$ the mixed contributions have fallen to $-0.007\,J$ in the rate, still about a fifth of the total $-0.036\,J$, and to $0.006\,J$ in the bond energy. On this short chain the fall is temporary: at $t=12/J$ the mixed term gives $0.123\,J$ of a rate of $0.200\,J$, and $0.155\,J$ in a bond energy of $-0.417\,J$. The return is a finite-size effect, since on a chain of 120 sites both contributions are below $10^{-4}\,J$ at $t=12/J$ and $20/J$.

Without any quench the rate at $t=1/J$ is $(-0.98389+0.80041+0.18347)\,J$, zero to rounding. Omitting the mixed term would make the equilibrium occupation of this site drift.

A different initial state shows when the mixed self-energy is absent. If site and bath are uncorrelated at first, $v=0$ on the vertical branch and $\Sigma^{\rceil}=0$. Then $G^<(t,0)$ obeys the same homogeneous equation as $G^R(t,0)$, with initial value $in(0)$ in place of $-i$, so $G^<(t,0)=-n(0)G^R(t,0)$. Both runs below start from $n(0)=0.809$ and have the same real-time bath self-energy after the quench. For the uncorrelated start this occupation corresponds to an initial level of $-0.361\,J$; a detached site at $-J$ would have $n(0)=0.982$.

| $t$ ($1/J$) | $n$, correlated | $n$, uncorrelated |
|---|---|---|
| 1 | 0.658 | 0.710 |
| 2 | 0.438 | 0.511 |
| 4 | 0.259 | 0.276 |

The component equations, solved from $\Sigma$ by a Matsubara frequency sum for $G^M$ and a trapezoidal rule for the other components, reproduce diagonalization of the whole chain. For the correlated start the largest absolute error in $n$ at the sampled times falls from $4.1\times10^{-5}$ to $1.0\times10^{-5}$ when the number of steps doubles from 160 to 320, as expected at second order.

## (f) An interacting case: the Hubbard atom

*For $H=U(z)(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)$, with $U$ jumping from $U_i$ to $U_f$ at $t=0$, find $\Sigma$ and each term of $I$.*

**Solution.** The occupation $n_\downarrow$ is conserved. For $n_\downarrow=1$ or $0$ the up electron sees a level $\pm U/2$, and both cases have the same partition function $2\cosh(\beta U_i/4)$. So $G=(G_++G_-)/2$, where $(i\partial_z\mp U/2)G_\pm=\delta_C$. With $F=(G_+-G_-)/2$, half the sum and half the difference of these equations are

$$i\partial_zG-\tfrac U2F=\delta_C,\qquad i\partial_zF=\tfrac U2G.$$

Let $g_0$ be the thermal Green function of a level at zero energy. Then $F=\int_Cg_0\frac U2G$, and

$$\Sigma(z,z')=\frac{U(z)}2\,g_0(z,z')\,\frac{U(z')}2,\qquad \varepsilon=0.$$

From $[c_\uparrow,H]=U(n_\downarrow-\tfrac12)c_\uparrow$ and $\langle n_\uparrow\rangle=\tfrac12$, the equation of motion gives $I=iU_f(d-\tfrac14)$, with $d=\langle n_\uparrow n_\downarrow\rangle$.

Now evaluate the three terms. Write $s=t-\bar t$, $\omega=U_f/2$ and $r=\tanh(\beta U_i/4)$. The Fermi factors $f_\pm$ of the initial levels satisfy $f_++f_-=1$ and $f_+-f_-=-r$, so

$$G^<(\bar t,t)=\tfrac i2\big(f_+e^{i\omega s}+f_-e^{-i\omega s}\big)=\tfrac i2\cos\omega s+\tfrac r2\sin\omega s.$$

With $\Sigma^R=-iU_f^2/4$ for $\bar t<t$, integration over $s$ from $0$ to $t$ gives

$$I_1=\int_0^t\!\Sigma^RG^<=\tfrac{U_f}4\sin\omega t-i\tfrac{U_f}4r(1-\cos\omega t).$$

With $\Sigma^<=iU_f^2/8$ and $G^A(\bar t,t)=i\cos\omega s$,

$$I_2=\int_0^t\!\Sigma^<G^A=-\tfrac{U_f}4\sin\omega t.$$

For the mixed term $\Sigma^{\rceil}=iU_fU_i/8$ and

$$G^{\lceil}(\tau,t)=-\tfrac i2\sum_\pm(1-f_\pm)e^{\mp U_i\tau/2}e^{\pm i\omega t}.$$

Each $\tau$ integral of $(1-f_\pm)e^{\mp U_i\tau/2}$ equals $2r/U_i$, so $\int_0^\beta G^{\lceil}d\tau=-(2ir/U_i)\cos\omega t$ and

$$I_3=-i\int_0^\beta\!\Sigma^{\rceil}G^{\lceil}=-i\tfrac{U_f}4r\cos\omega t.$$

The sum is $I=-iU_fr/4$, independent of time, and $d=(1-r)/4$. This is the initial double occupancy, which the isolated atom must keep.

For $U_i=2J$, $U_f=6J$ and $\beta=4/J$, the mixed term contributes $-1.446\,J$ to $U_f(d-\tfrac14)$ at $t=0$ and $+1.432\,J$ at $t=1/J$. At the later time the first term contributes $-2.878\,J$, so the sum is again $-1.446\,J$ and $d=0.25-1.446/6=0.0090$. The second term is real in $I$ and only cancels the real part of the first.

Here the mixed term oscillates without decay. Discarding it at late times is therefore not justified in general: it fell off on the long chain, it fell off and later returned on the 10-site chain, and in the atom $\Sigma^{\rceil}$ is constant in time and $G^{\lceil}$ contains only the frequencies $\pm\omega$, so its amplitude stays $U_fr/4$.

## Numbers as computed

```
Energies in J, times in 1/J; Green functions as defined, hbar = 1
chain: sites 10, beta 4.0 1/J, bath hopping 1 J, mu 0 J
site level before, after: -1.0, 0.5 J
first bond hopping before, after: 1.0, 0.6 J
Convolution G*Delta at t=2.3, t'=1.1, tau=2.7, tau'=0.9 (1/J)
  retarded: contour -0.288598+0.102108j, rule -0.288598+0.102108j J
  lesser: contour 0.025461-0.028905j, rule 0.025461-0.028905j J
  right: contour 0.105920+0.008506j, rule 0.105920+0.008506j J
  left: contour 0.001313+0.004671j, rule 0.001313+0.004671j J
  matsubara: contour -0.100275-0.000000j, rule -0.100275+0.000000j J
largest error, convolution rules: 3.3e-16 J
largest error, product rules: 1.4e-17 J^2
largest Dyson residual, chain: 2.3e-13 J
Site occupation (dimensionless), solver with 320 steps
  t (1/J): solved, exact; uncorrelated start: solved, exact
  0: 0.80938, 0.80938; 0.80938, 0.80938
  1: 0.65847, 0.65846; 0.70990, 0.70990
  2: 0.43827, 0.43826; 0.51150, 0.51150
  3: 0.31748, 0.31747; 0.35344, 0.35343
  4: 0.25907, 0.25906; 0.27641, 0.27641
  largest occupation error, 80 steps: 1.63e-04
  largest occupation error, 160 steps: 4.07e-05
  largest occupation error, 320 steps: 1.02e-05
dn/dt (J) as -2 Re of terms R<, <A, mixed; then total
  t=0 1/J: 0.00000, 0.00000, 0.00000; 0.00000
  t=1 1/J: -0.41391, 0.24416, -0.07474; -0.24449
  t=2 1/J: -0.35137, 0.19159, -0.00885; -0.16864
  t=4 1/J: -0.18396, 0.15470, -0.00674; -0.03600
Bond energy (J) as 2 Im of the same terms; then total
  t=0 1/J: 0.00000, 0.00000, -0.37167; -0.37167
  t=1 1/J: 0.05418, -0.17136, -0.19062; -0.30779
  t=2 1/J: 0.06232, -0.31121, -0.02650; -0.27539
  t=4 1/J: -0.00924, -0.29887, 0.00635; -0.30176
No quench, t=1 1/J, dn/dt terms: -0.98389, 0.80041, 0.18347 J
  their sum: -6.4e-15 J
Hubbard atom: U before, after 2.0, 6.0 J; beta 4.0 1/J
  largest Dyson residual, atom: 4.4e-12 J
  double occupancy from Fock space: 0.008993
  U(d-1/4) in J as -i times terms R<, <A, mixed; then d
  t=0.0 1/J: 0.00000, 0.00000, -1.44604; d=0.008993
  t=0.5 1/J: -1.34375, -0.00000, -0.10229; d=0.008993
  t=1.0 1/J: -2.87761, -0.00000, 1.43157; d=0.008993
```
